\section*{Why a surface band keeps its energy while its photoemission intensity varies}

\section*{The energy}

\textbf{Q.} I measured a surface band at one parallel wavevector with several photon energies. The peak stayed at the same initial-state energy, but at some photon energies it nearly disappeared. If the light changes the perpendicular wavevector that I probe, why does the energy not change too?

\textbf{A.} Because a bound surface state has no perpendicular wavevector on which its energy could depend. It contains many perpendicular Fourier components, but they belong to one eigenstate with one energy. Changing the photon energy changes which component the outgoing electron overlaps with, and hence the intensity.

I use a one-electron picture, measure energies from the vacuum level, and let $z$ increase into the crystal. Lattice translations along the surface leave the Hamiltonian $H$ unchanged, so its eigenstates carry a parallel wavevector $\mathbf k$. The surface breaks translation symmetry along $z$. A true surface state is a solution of
\begin{equation}
H\psi_{\mathbf k}=E_s(\mathbf k)\psi_{\mathbf k}
\end{equation}
that decays on both sides of the surface, with $E_s$ in a gap of the bulk bands at that same $\mathbf k$. Neither the photon energy nor a final-state wavevector appears in this equation.

\textbf{Q.} How does that energy reach the detector?

\textbf{A.} Let weak light have a vector potential proportional to $g(t)\cos\omega t$, uniform in space, so that photon momentum is neglected. First-order perturbation theory gives the amplitude for a final state of energy $E_f$:
\begin{equation}
c_f=-\frac{i}{\hbar}M_f\int g(t)\cos(\omega t)\,
e^{i(E_f-E_s)t/\hbar}\,dt ,
\end{equation}
where $M_f$ is the matrix element of the light--electron coupling. Write $\cos\omega t=(e^{i\omega t}+e^{-i\omega t})/2$. The second term describes absorption; the first is far off resonance for a pulse of many cycles. With $g=e^{-t^2/2\tau^2}$ and $\Delta=E_f-E_s-h\nu$, the absorption integral is
\begin{equation}
\frac12\int e^{-t^2/2\tau^2+i\Delta t/\hbar}dt
=\frac{\tau\sqrt{2\pi}}2\,e^{-\Delta^2\tau^2/2\hbar^2}.
\end{equation}
Squaring it, and taking the density of final states as constant, gives
\begin{equation}
I\propto |M_f|^2e^{-\Delta^2/2\sigma^2},\qquad
\sigma=\frac{\hbar}{\sqrt2\,\tau}.
\end{equation}
For a long pulse the line is narrow and sits at $E_{\rm kin}=h\nu+E_s(\mathbf k)$. Thus $E_{\rm kin}-h\nu$ is fixed at fixed $\mathbf k$, and $|M_f|^2$ sets the weight.

\textbf{Q.} If $|M_f|^2$ varies across the line, does it not pull the peak?

\textbf{A.} Slightly. Over a narrow line put $\ln|M_f|^2=\text{constant}+s\Delta$, where $s=d\ln|M_f|^2/dE$. Completing the square,
\begin{equation}
-\frac{\Delta^2}{2\sigma^2}+s\Delta
=-\frac{(\Delta-\sigma^2s)^2}{2\sigma^2}+\frac{\sigma^2s^2}{2},
\end{equation}
so the centre moves by $\sigma^2s$. In the example below, $\tau=5$ fs gives $\sigma=0.0931$ eV, and at $h\nu=50$ eV the slope is $s=-0.1008\ \mathrm{eV}^{-1}$. The shift is $(0.0931)^2(-0.1008)$ eV, or $-0.87$ meV. Direct numerical integration over the pulse gives the same value. The shift grows as $\sigma^2$ for a Gaussian line.

\section*{A surface state that can be solved}

\textbf{Q.} Can you show me a state for which both the energy and the intensity follow explicitly?

\textbf{A.} Take a zincblende (001) surface with one orbital per atom and P on top. The P layers are $d$ apart, with In layers halfway between, and the square surface mesh has side $a$. Each P atom bonds to two In atoms below it, displaced by $\pm a/2$ along $x$. Each In atom bonds to two P atoms below it, displaced by $\pm a/2$ along $y$. Every bond has hopping $-t$. Adding the two Bloch phases for each pair of bonds gives
\begin{align}
-t(e^{ik_xa/2}+e^{-ik_xa/2})&=-t_1,& t_1&=2t\cos(k_xa/2),\\
-t(e^{ik_ya/2}+e^{-ik_ya/2})&=-t_2,& t_2&=2t\cos(k_ya/2).
\end{align}
At fixed $\mathbf k$ the crystal is therefore a chain with alternating hoppings. A hopping $t'$ between like atoms along $x$ adds $\epsilon=t'(e^{ik_xa}+e^{-ik_xa})=2t'\cos k_xa$ to every site.

Let $c_n$ and $b_n$ be the amplitudes on P and In layer $n=0,1,\ldots$, with $b_{-1}=0$ above the surface. Then
\begin{align}
(E-E_P-\epsilon)c_n&=-t_1b_n-t_2b_{n-1},\\
(E-E_{In}-\epsilon)b_n&=-t_1c_n-t_2c_{n+1}.
\end{align}
Try $b_n=0$. The first equation gives the energy and the second gives the decay:
\begin{equation}
E_s=E_P+2t'\cos k_xa,\qquad
c_n=c_0(-r)^n,\qquad r=\frac{t_1}{t_2}.
\end{equation}
The norm $c_0^2\sum_n r^{2n}=c_0^2/(1-r^2)$ is finite for $|r|<1$, and setting it to one gives $c_0^2=1-r^2$. For $|r|\ge1$ this state does not exist.

\textbf{Q.} Is its energy really in a bulk gap?

\textbf{A.} Deep inside, use Bloch waves with phase $e^{ik_znd}$. The two equations become
\begin{align}
(E-E_P-\epsilon)c&=-(t_1+t_2e^{-ik_zd})b,\\
(E-E_{In}-\epsilon)b&=-(t_1+t_2e^{ik_zd})c.
\end{align}
Multiply them and cancel $bc$. With $E_P=E_m-\delta$ and $E_{In}=E_m+\delta$, the left side is $(E-E_m-\epsilon)^2-\delta^2$, so
\begin{equation}
E_b=E_m+\epsilon\pm
\sqrt{\delta^2+t_1^2+t_2^2+2t_1t_2\cos k_zd}.
\end{equation}
For positive $t_1,t_2$ the root is smallest at $k_zd=\pi$, where it is $\sqrt{\delta^2+(t_2-t_1)^2}$. The surface energy $E_m+\epsilon-\delta$ lies above the lower band whenever $t_1\ne t_2$. At $t_1=t_2$ the separation vanishes and so does the decay: the state has merged with the bulk.

I choose $a=0.42$ nm, $k_x=5\ \mathrm{nm}^{-1}$, $k_y=0$, $t=1.5$ eV, $t'=0.1$ eV, $E_P=-6.0$ eV and $2\delta=1.4$ eV. Then $t_1=3.0\cos(1.05)=1.493$ eV, $t_2=3.000$ eV and $r=0.498$. The surface state is at $-6.0+0.2\cos(2.1)=-6.101$ eV. The valence edge at this $\mathbf k$ is at $-7.063$ eV, so the state lies $0.962$ eV above it.

\section*{The intensity}

\textbf{Q.} Where does the photon energy enter the matrix element?

\textbf{A.} Through the final wave. I approximate it inside the crystal by a damped plane wave, with inner potential $V_0$ and intensity escape length $\lambda$:
\begin{equation}
\frac{\hbar^2(q^2+k^2)}{2m}=h\nu+E_s+V_0,\qquad
Q=q+\frac{i}{2\lambda}.
\end{equation}
Thus $q$ rises with $h\nu$. I consider emission at $\mathbf k$ itself, without an added surface reciprocal vector; the lateral phases of all layers then cancel. For light polarised along $z$, the coupling contains $p_z=-i\hbar\,d/dz$. Apart from constants,
\begin{equation}
M=\int e^{iQz}\frac{d\psi}{dz}\,dz
=-iQ\int e^{iQz}\psi\,dz .
\end{equation}
The boundary terms in this integration by parts vanish because $\psi$ is localised. I extend the damping factor through the short orbital tail outside the top layer.

Insert $\psi=\sum_nc_n\phi(z-nd)$. Shifting the origin of each integral gives $e^{iQnd}F(Q)$, where $F(Q)=\int e^{iQz}\phi(z)dz$. Therefore
\begin{equation}
M=-iQF(Q)c_0\sum_{n=0}^{\infty}(-re^{iQd})^n
=\frac{-iQF(Q)c_0}{1+\rho e^{iqd}},\qquad
\rho=re^{-d/2\lambda}.
\end{equation}
Since $|1+\rho e^{iqd}|^2=1+\rho^2+2\rho\cos qd$,
\begin{equation}
|M|^2=|QF(Q)|^2S,\qquad
S=\frac{1-r^2}{1+\rho^2+2\rho\cos qd}.
\end{equation}

\textbf{Q.} What does the layer factor $S$ mean physically?

\textbf{A.} It is interference between the contributions of different layers to the outgoing wave of one electron. The amplitudes $c_n$ alternate in sign. At $qd=\pi,3\pi,\ldots$ the travelling phase also alternates, so the contributions add. At even multiples of $\pi$ they partly cancel. This pattern follows from giving every bond the same sign. If the upward and downward bonds of an atom had opposite signs, $r$ would be negative, the $c_n$ would not alternate, and the maxima would fall at even multiples. In both cases the maximum lies where $q$ matches the $k_z$ of the bulk band edge nearest the state. For $0<\rho<1$ the ratio of largest to smallest $S$, with $r$ and $\lambda$ held fixed, is
\begin{equation}
\frac{S_{\max}}{S_{\min}}=
\left(\frac{1+\rho}{1-\rho}\right)^2 .
\end{equation}

Two limits help. If $\rho\to0$, one layer dominates and $S\to1-r^2$, with no dependence on $q$; the orbital factor may still vary. If $\rho$ is close to one, put $qd=\pi+\eta$ with small $\eta$. Then $\cos qd\simeq-1+\eta^2/2$, and the denominator becomes $(1-\rho)^2+\rho\eta^2$, a sharp resonance. Localisation and the escape length, which both enter $\rho$, thus set the width of the intensity maximum in $q$. It does not give the initial state a spread of energies.

\textbf{Q.} How large is the effect in your example?

\textbf{A.} Take $d=0.29$ nm, $\lambda=0.6$ nm and $V_0=10$ eV. Then $\rho=0.498\,e^{-0.29/1.2}=0.391$, and the layer contrast is $(1.391/0.609)^2=5.2$. For the orbital I use a normalised Gaussian $\phi\propto e^{-z^2/2w^2}$ with $w=0.04$ nm. Its transform is proportional to $e^{-Q^2w^2/2}$, so
\begin{equation}
|QF|^2\propto |Q|^2
\exp\!\left[-w^2\left(q^2-\frac1{4\lambda^2}\right)\right].
\end{equation}

The first maximum of $S$ in the table has $q=3\pi/d=32.50\ \mathrm{nm}^{-1}$. With $\hbar^2/2m=0.0381\ \mathrm{eV\,nm^2}$, its photon energy is $0.0381(32.50^2+5^2)-10+6.10=37.3$ eV. The other rows follow in the same way. The last two columns are relative to the $3\pi$ row.

\begin{center}
\begin{tabular}{cccccc}
$qd/\pi$ & $h\nu$ (eV) & line (eV) & $S$ & $|QF|^2$ & $|M|^2$\\
\hline
2 & 14.9 & $-6.101$ & 0.389 & 1.14 & 0.22\\
3 & 37.3 & $-6.101$ & 2.027 & 1.00 & 1.00\\
4 & 68.6 & $-6.101$ & 0.389 & 0.48 & 0.09\\
5 & 108.8 & $-6.101$ & 2.027 & 0.14 & 0.14
\end{tabular}
\end{center}

The line positions are centroids for the 5 fs pulse and agree within 1 meV. These rows sit at extrema of $S$, where the pull is small; between 15 and 115 eV the centroid stays within about $\pm1$ meV of $E_s$. Between 37.3 and 68.6 eV $|M|^2$ falls by a factor of 10.9: 5.2 from the layers and about 2.1 from the orbital factor. A measured count rate also depends on the density of final states and on the strength of the vector potential, which vary with photon energy and are left out of the table. At 108.8 eV the layers again add, but the orbital factor keeps the peak weak. A weak peak therefore does not show that the state has gone. The orbital factor also moves the maxima of $|M|^2$ slightly below those of $S$, to 36.7 and 105.5 eV. How weak the $5\pi$ peak is depends strongly on the assumed orbital width: its intensity relative to the $3\pi$ row is 0.14 here, but would be 0.51 for $w=0.03$ nm and 0.003 for $w=0.06$ nm.

\section*{Comparison with a bulk band}

\textbf{Q.} The same layer sum must occur for a bulk state. Why does a bulk peak move?

\textbf{A.} In the bulk, each $k_z$ labels a different eigenstate, generally with a different energy. For a Bloch component with phase $e^{-ik_znd}$, the layer sum gives
\begin{equation}
\left|\sum_n e^{i(q-k_z)nd-nd/2\lambda}\right|^2
=\frac1{|1-e^{i(q-k_z)d-d/2\lambda}|^2}.
\end{equation}
Near $k_z=q$ and for $d\ll2\lambda$, the denominator is approximately $d^2[(q-k_z)^2+1/4\lambda^2]$. Weak damping therefore selects $k_z=q$, up to a multiple of $2\pi/d$. The peak obeys $E=E_b(q)$, with $q$ evaluated at $E_{\rm kin}=h\nu+E$.

At $h\nu=45$ eV the solution for the lower band is $E=-7.61$ eV. It gives $q=34.9\ \mathrm{nm}^{-1}$ and $\cos qd=-0.765$; the square root in $E_b$ is then 2.21 eV, and $-5.40-2.21=-7.61$ eV, as required. At 60 eV the peak is at $-9.38$ eV. Spectra summed over the states of a finite slab agree with this rule within 0.05 eV at 45, 50, 55 and 60 eV. That comparison uses $\lambda=20$ nm to sharpen $k_z$; with the $\lambda=0.6$ nm of the surface example the bulk peaks at these photon energies stay at the same positions within about 0.01 eV but widen to roughly 0.5--0.6 eV.

\textbf{Q.} So a peak that does not move with photon energy must be a surface state?

\textbf{A.} No. A state confined in a thin film also has a discrete energy at fixed $\mathbf k$, and a bulk band that is flat along $k_z$ gives a stationary peak. You must also show that the energy lies in the projected bulk gap, and that the state belongs to the surface. If the energy overlaps bulk states at the same $\mathbf k$ and couples to them, the feature is a surface resonance. It has a finite width, and the argument for one bound eigenstate no longer guarantees a fixed peak.

Unresolved lines need care too. If two fixed lines at $E_1,E_2$ have weights $w_1,w_2$, their centroid is $(w_1E_1+w_2E_2)/(w_1+w_2)$. It moves when the ratio of the weights changes, although neither energy does.

\section*{Keeping the comparison honest}

\textbf{Q.} May I leave the analyser at one angle while I scan the photon energy?

\textbf{A.} Away from normal emission, that changes the parallel wavevector, because
\begin{equation}
k=\frac{\sqrt{2mE_{\rm kin}}}{\hbar}\sin\theta .
\end{equation}
To keep $k_x=5\ \mathrm{nm}^{-1}$ in the example, the angle must fall from $10.1^\circ$ at 37.3 eV to $7.1^\circ$ at 68.6 eV. If the first angle is kept, $k_x$ drifts to $7.07\ \mathrm{nm}^{-1}$ and the line moves by $-0.096$ eV. This is ordinary dispersion along the surface.

Photon momentum makes a smaller correction. At 108.8 eV its wavevector is $0.55\ \mathrm{nm}^{-1}$. If all of it lay along $x$, the line would move by at most 0.042 eV in this model. Include its parallel part when you convert angle to initial wavevector. A perpendicular part leaves the line in place but moves the intensity maxima, by up to about 2.3 eV for the $5\pi$ maximum and 0.5 eV for the $3\pi$ one.

\textbf{Q.} How close is this to a real InP(001) surface?

\textbf{A.} The layer spacing, surface mesh and depth below vacuum are round values in the rough regime of InP. The splitting $2\delta$ is not the real difference between P and In orbital levels, which is several eV. In this model $2\delta$ is the direct gap at zero parallel wavevector, and I set its size close to the gap of InP. The match is in size only: the model's gap lies at $k_zd=\pi$, the separation at $k_z=0$ is 12 eV, and $t'$ lowers the gap over the whole zone to 1.0 eV, whereas InP has a direct gap at the zone centre. For a P $p_z$ orbital bonded to In $s$ orbitals the upward and downward hoppings have opposite signs. The gap then moves to $k_z=0$, $E_s$ is unchanged, and the maxima and minima of $S$ in the table trade places. The surface itself is idealised: real InP(001) reconstructs, and its states need several orbitals per atom and spin--orbit coupling. These omissions can change $E_s$, the gap and the number of surface bands; the model does not size those changes. The table is therefore not a prediction for a particular InP sample.

Some intensity errors can be sized. Raising $V_0$ by 2 eV moves the $3\pi$ maximum of $S$ from 37.3 to 35.3 eV. Escape lengths of 0.4 and 1.0 nm give layer contrasts of 4.2 and 6.3; a real escape length also varies with electron energy, whereas I held it fixed. A rough mean-square atomic motion of $10^{-4}\ \mathrm{nm^2}$, used in a factor $e^{-q^2\langle u^2\rangle}$, lowers the $5\pi$ intensity by a further 17\% relative to the $3\pi$ one. Scattering of the final wave by the crystal, and variation of the light field near the surface, can reshape the intensity curve further.

Band bending acts on the energy. For 0.5 V of bending, doping of $10^{18}\ \mathrm{cm}^{-3}$ and relative permittivity 12.5, the depletion field $\sqrt{2eNV/\varepsilon}$ is 0.38 MV/cm. The mean depth of the state is $d\,r^2/(1-r^2)=0.095$ nm, so the potential changes by only about 4 meV over that depth. A change in the bending itself is different: it can shift the surface levels relative to the Fermi level of the bulk. If the light flux changes during the scan and alters the surface photovoltage or charging, the measured peak can move. The fixed-energy rule assumes the same surface potential at every photon energy. The remaining values are in the numerical output.

\section*{Computed values}
\begin{verbatim}
layer period d = 0.29 nm, surface mesh a = 0.42 nm, kx = 5.0 nm^-1
P level = -6.0 eV, P-In level splitting = 1.4 eV
hopping t = 1.5 eV, in-plane hopping t' = 0.1 eV
inner potential V0 = 10.0 eV, escape length = 0.6 nm
Gaussian orbital width = 0.04 nm
t1 = 1.4927 eV, t2 = 3.0000 eV, r = 0.4976
surface state energy E_s = -6.1010 eV
projected valence edge = -7.0629 eV, E_s above it by 0.9619 eV
mean depth of surface state = 0.0954 nm
rho = 0.3908, layer contrast = 5.211
qd/pi | h nu (eV) | q (nm^-1) | line (eV) | S | orbital rel. | total rel.
2 | 14.94 | 21.67 | -6.1008 | 0.3890 | 1.1374 | 0.2183
3 | 37.29 | 32.50 | -6.1011 | 2.0271 | 1.0000 | 1.0000
4 | 68.59 | 43.33 | -6.1012 | 0.3890 | 0.4774 | 0.0916
5 | 108.83 | 54.17 | -6.1013 | 2.0271 | 0.1376 | 0.1376
total intensity ratio, qd=3pi to 4pi = 10.91
pulse duration parameter = 5.0 fs, line std. deviation = 0.0931 eV
at h nu = 50.0 eV: d ln I/dE = -0.1008 eV^-1
centroid shift: pulse -0.8738 meV, rule -0.8738 meV
bulk comparison uses escape length 20.0 nm to sharpen k_z
bulk peak at h nu = 45 eV: slab -7.608 eV, rule -7.607 eV
bulk peak at h nu = 50 eV: slab -8.260 eV, rule -8.259 eV
bulk peak at h nu = 55 eV: slab -8.876 eV, rule -8.876 eV
bulk peak at h nu = 60 eV: slab -9.384 eV, rule -9.383 eV
angle for kx: 10.06 deg at 37.29 eV, 7.09 deg at 68.59 eV
angle held instead: kx drifts to 7.072 nm^-1, line moves -0.0961 eV
photon wavevector at 108.83 eV = 0.552 nm^-1, largest line shift 0.0423 eV
band bending 0.5 V, doping 1e+18 cm^-3, eps_r 12.5: field 0.380 MV/cm
field times mean depth = 3.63 meV
thermal factor, 5pi relative to 3pi, u^2 = 0.0001 nm^2: 0.829
V0 raised by 2 eV: 3pi maximum moves to 35.29 eV
layer contrast for escape length 0.4 nm: 4.24, 1.0 nm: 6.31
\end{verbatim}
